**Free-carrier changes of the phase and group index in silicon**

For a collisionless Drude term on a constant background, the program tests n·n_g = n0², where n is the phase index, n_g = d(ωn)/dω the group index and n0 the background index. It asserts this rule, and its extension n·n_g = n0·n_g0 for a dispersive background with group index n_g0, at four electron densities from 10¹⁸ to 10²¹ cm⁻³. Further assertions compare the group index with the delay of a summed pulse, the resonance spacing of a filled loop and the speed of energy found from the electrons' motion. The collision formula is asserted at ωτ = 0.5, 1 and 3, where τ is the collision time, and the slab-waveguide formula is compared with mode solutions. For 10¹⁸ cm⁻³ electrons at 1550 nm, the output shows a phase-index fall and a group-index rise of 1.197 × 10⁻³ each. Over 1 mm, the crests advance by 3.99 fs and the pulse envelope is delayed by 3.99 fs. For the fundamental TE mode of a 220 nm slab in oxide, with electrons only in the core, the group-index rise is 0.876 times the fall of the effective index. This ratio doesn't carry over to the TM mode, whose group index falls in the same slab.

## Check in Python

```python
"""Collisionless free carriers in a uniform medium lower the phase index n
but raise the group index n_g.

Result under test: for n^2 = n0^2 - wp^2/w^2 with constant n0,
    n * n_g = n0^2,  so  n_g - n0 = (n0 - n) * n0/n,
which is an equal and opposite change to first order in carrier density.
For a dispersive lossless background, n * n_g = n0 * n_g0.
Symbols: w angular frequency, wp^2 = N e^2/(eps0 m_c), N electron density,
m_c conductivity mass, n_g = d(w n)/dw, tau collision time.
Fields vary as exp(-i w t). SI units inside, engineering units in print.
"""
import numpy as np
from scipy.constants import c, e, epsilon_0, hbar, k as k_B, m_e, mu_0, pi
from scipy.integrate import cumulative_trapezoid, quad, trapezoid
from scipy.optimize import brentq

# Inputs: rough typical values for n-type silicon
wavelength = 1550e-9
density = 1e24
length = 1e-3
temperature = 300.0
mass_long, mass_trans = 0.92 * m_e, 0.19 * m_e
mobility = 250e-4
static_permittivity = 11.7
resonance_eV = 4.0
oxide_index = 1.444
slab_thickness = 220e-9
nonparabolicity_per_eV = 0.5
thermo_optic = 1.8e-4

w0 = 2 * pi * c / wavelength
mass_c = 3 / (1 / mass_long + 2 / mass_trans)
tau = mobility * mass_c / e


def plasma_sq(N):
    return N * e**2 / (epsilon_0 * mass_c)


def silicon_index(w):
    x = hbar * w / (e * resonance_eV)
    return np.sqrt(1 + (static_permittivity - 1) / (1 - x**2))


n0 = float(silicon_index(w0))


def flat_index(w):
    return n0 + 0 * w


def loaded_index(w, N, background=flat_index):
    return np.sqrt(background(w)**2 - plasma_sq(N) / w**2)


def group_index(index, w, step=1e-3):
    """Fourth-order finite difference of w*n(w)."""
    h = step * w

    def f(x):
        return x * index(x)
    return (8 * (f(w + h) - f(w - h)) - f(w + 2*h) + f(w - 2*h)) / (12 * h)


# Main example and first-order law
n = loaded_index(w0, density)
ng = group_index(lambda w: loaded_index(w, density), w0)
fall, rise = n0 - n, ng - n0
first_order = plasma_sq(density) / (2 * n0 * w0**2)
assert fall > 0 and rise > 0
assert abs(fall / first_order - 1) < 1e-3
assert abs(rise / fall - 1) < 1e-3
assert abs((ng - n) / fall - 2) < 1e-3

# Exact product rule, from weak to very strong carrier terms
ng_background = group_index(silicon_index, w0)
series = []
for N in (1e24, 1e25, 1e26, 1e27):
    n_flat = loaded_index(w0, N)
    g_flat = group_index(lambda w: loaded_index(w, N), w0)
    n_disp = loaded_index(w0, N, silicon_index)
    g_disp = group_index(lambda w: loaded_index(w, N, silicon_index), w0)
    assert abs(n_flat * g_flat / n0**2 - 1) < 1e-9
    assert abs(n_disp * g_disp / (n0 * ng_background) - 1) < 1e-9
    series.append((N, n_flat - n0, g_flat - n0))
ng_disp = group_index(lambda w: loaded_index(w, density, silicon_index), w0)
ratio_disp = (ng_disp - ng_background) / fall

# Pulse delay: explicit spectral sum, time measured from arrival without carriers
pulse_sigma = 0.5e-12
offset = np.linspace(-1e13, 1e13, 401)
w_pulse = w0 + offset
extra_phase = (loaded_index(w_pulse, density) - n0) * w_pulse * length / c
spectrum = np.exp(-(offset * pulse_sigma)**2 + 1j * extra_phase)
time = np.linspace(-5e-12, 5e-12, 2001)
intensity = np.abs(np.exp(-1j * np.outer(time, offset)) @ spectrum)**2
pulse_delay = np.sum(time * intensity) / np.sum(intensity)
assert abs(pulse_delay / (rise * length / c) - 1) < 1e-4

# Resonance spacing of a uniformly filled loop, from the round-trip condition
order = round(n * length / wavelength)


def resonance(m):
    def mismatch(w):
        return loaded_index(w, density) * w * length / c - 2 * pi * m
    return brentq(mismatch, 0.9 * w0, 1.1 * w0, xtol=1e-3, rtol=1e-15)


spacing = (resonance(order + 1) - resonance(order - 1)) / (4 * pi)
spacing_empty = c / (n0 * length)
ng_res = group_index(lambda w: loaded_index(w, density), resonance(order))
spacing_change = spacing - spacing_empty
assert spacing_change < 0
assert abs(spacing_change / (c / (ng_res * length) - spacing_empty) - 1) < 1e-4

# Energy: integrate electron motion in each valley for a general field direction
field = 1e6
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
cycle = np.linspace(0, 2 * pi, 4001)
swing = cumulative_trapezoid(np.cos(cycle), cycle, initial=0)
swing -= trapezoid(swing, cycle) / (2 * pi)
mean_square = trapezoid(swing**2, cycle) / (2 * pi)
kinetic = 0.0
for axis in range(3):
    for comp in range(3):
        mass = mass_long if axis == comp else mass_trans
        speed_amplitude = e * field * direction[comp] / (mass * w0)
        kinetic += density / 3 * mass / 2 * speed_amplitude**2 * mean_square
magnetic = (n * field / c)**2 / (4 * mu_0)
magnetic_empty = (n0 * field / c)**2 / (4 * mu_0)
electric = epsilon_0 * n0**2 * field**2 / 4
flux = n * epsilon_0 * c * field**2 / 2
energy_speed = flux / (electric + magnetic + kinetic)
assert abs(kinetic / (magnetic_empty - magnetic) - 1) < 1e-5
assert abs(energy_speed * ng / c - 1) < 1e-7


# Collisions: complex Drude index; weak term for the sign-change test
def damped_index(w, wp_sq, rate):
    return np.sqrt(n0**2 - wp_sq / (w**2 + 1j * rate * w))


def damped_ratio(wp_sq, rate):
    def real_index(w):
        return damped_index(w, wp_sq, rate).real
    return (group_index(real_index, w0) - n0) / (n0 - real_index(w0))


collision_rows = []
for x in (0.5, 1.0, 3.0):
    ratio = damped_ratio(1e-4 * w0**2, w0 / x)
    assert abs(ratio - (x**2 - 1) / (x**2 + 1)) < 1e-4
    collision_rows.append((x, ratio))
ratio_damped = damped_ratio(plasma_sq(density), 1 / tau)
ratio_damped5 = damped_ratio(plasma_sq(density), 5 / tau)
absorption = 2 * w0 / c * damped_index(w0, plasma_sq(density), 1 / tau).imag


# Fundamental TE mode of a silicon slab in oxide, carriers only in the core
def slab_parameters(w, neff, core):
    kappa = w / c * np.sqrt(core**2 - neff**2)
    decay = w / c * np.sqrt(neff**2 - oxide_index**2)
    return kappa, decay


def slab_index(w, N):
    core = loaded_index(w, N, silicon_index)

    def mismatch(neff):
        kappa, decay = slab_parameters(w, neff, core)
        return kappa * np.tan(kappa * slab_thickness / 2) - decay
    return brentq(mismatch, oxide_index + 1e-9, core - 1e-9, xtol=1e-14)


def core_fraction(w):
    kappa, decay = slab_parameters(w, slab_index(w, 0.0), silicon_index(w))
    half = slab_thickness / 2
    inside = half / 2 + np.sin(2 * kappa * half) / (4 * kappa)
    outside = np.cos(kappa * half)**2 / (2 * decay)
    return inside / (inside + outside)


neff_empty = slab_index(w0, 0.0)
neff_change = slab_index(w0, density) - neff_empty
ng_slab_empty = group_index(lambda w: slab_index(w, 0.0), w0)
ng_slab = group_index(lambda w: slab_index(w, density), w0)
ratio_slab = (ng_slab - ng_slab_empty) / -neff_change
h = 1e-3
fraction_slope = np.log(core_fraction(w0*(1+h)) / core_fraction(w0*(1-h))) / (2*h)
ratio_slab_formula = ng_slab_empty / neff_empty - fraction_slope
assert abs(ratio_slab - ratio_slab_formula) < 5e-3

# Nonparabolic band E(1 + a E) = x, energies in units of k_B T:
# thermal mean of the inverse mass relative to a parabolic band
a = nonparabolicity_per_eV * k_B * temperature / e


def band_energy(x):
    return (np.sqrt(1 + 4 * a * x) - 1) / (2 * a)


def weight(x):
    return np.sqrt(x) * np.exp(-band_energy(x))


def inverse_mass(x):
    root = np.sqrt(1 + 4 * a * x)
    return 1 / root - 4 * a * x / (3 * root**3)


band_factor = (quad(lambda x: weight(x) * inverse_mass(x), 0, 80)[0]
               / quad(weight, 0, 80)[0])
mass_dos = (mass_long * mass_trans**2)**(1 / 3)
band_density = 12 * (mass_dos * k_B * temperature / (2 * pi * hbar**2))**1.5

print(f"wavelength: {wavelength*1e9:.0f} nm; temperature: {temperature:.0f} K")
print(f"electron density: {density*1e-6:.1e} cm^-3; path: {length*1e3:.1f} mm")
print(f"longitudinal, transverse mass: {mass_long/m_e:.2f}, {mass_trans/m_e:.2f} m_e")
print(f"conductivity mass: {mass_c/m_e:.4f} m_e")
print(f"static permittivity: {static_permittivity:.1f}; resonance: {resonance_eV:.1f} eV")
print(f"angular frequency w: {w0:.4e} rad/s")
print(f"plasma frequency wp (no background screening): {np.sqrt(plasma_sq(density)):.4e} rad/s")
print(f"carrier term wp^2/w^2: {plasma_sq(density)/w0**2:.5e} (no unit)")
print(f"background index n0: {n0:.6f} (no unit)")
print(f"phase index with carriers: {n:.6f} (no unit)")
print(f"group index with carriers, flat background: {ng:.6f} (no unit)")
print(f"phase-index change: {-fall:.5e} (no unit)")
print(f"first-order phase-index change: {-first_order:.5e} (no unit)")
print(f"slope term w dn/dw: {ng-n:.5e} (no unit)")
print(f"group-index change: {rise:.5e} (no unit)")
print(f"rise/fall, flat background: {rise/fall:.6f} (no unit)")
print(f"crest advance: {fall*length/c*1e15:.4f} fs")
print(f"pulse rms duration (intensity): {pulse_sigma*1e12:.1f} ps")
print(f"envelope delay from pulse sum: {pulse_delay*1e15:.4f} fs")
print(f"loop resonance spacing without carriers: {spacing_empty*1e-9:.4f} GHz")
print(f"change of resonance spacing: {spacing_change*1e-6:.3f} MHz")
print(f"field amplitude for energy check: {field*1e-8:.3f} MV/cm")
print(f"magnetic energy lost: {magnetic_empty-magnetic:.5e} J/m^3")
print(f"electron kinetic energy: {kinetic:.5e} J/m^3")
print(f"energy speed / c: {energy_speed/c:.6f}; without carriers: {1/n0:.6f}")
for N, dn, dg in series:
    print(f"N={N*1e-6:.0e} cm^-3: dn={dn:.5f}, dn_g={dg:.5f}, rise/fall={-dg/dn:.5f}")
print(f"silicon background group index: {ng_background:.5f} (no unit)")
print(f"rise/fall, dispersive background: {ratio_disp:.5f} (no unit)")
for x, ratio in collision_rows:
    print(f"weak carriers, w*tau={x:.1f}: group change/phase fall={ratio:.5f}")
print(f"mobility: {mobility*1e4:.0f} cm^2/Vs; collision time: {tau*1e15:.2f} fs")
print(f"w*tau in example: {w0*tau:.2f} (no unit)")
print(f"rise/fall with collisions: {ratio_damped:.5f}; fivefold rate: {ratio_damped5:.5f}")
print(f"Drude absorption: {absorption*1e-2:.3f} cm^-1")
print(f"power loss over path: {10*np.log10(np.e)*absorption*length:.3f} dB")
print(f"slab thickness: {slab_thickness*1e9:.0f} nm; oxide index: {oxide_index:.3f}")
print(f"slab effective index: {neff_empty:.5f}; group index: {ng_slab_empty:.5f}")
print(f"slab core fraction: {core_fraction(w0):.5f}; its log slope: {fraction_slope:.5f}")
print(f"slab effective-index change: {neff_change:.5e} (no unit)")
print(f"slab group-index change: {ng_slab-ng_slab_empty:.5e} (no unit)")
print(f"slab rise/fall, TE: modes {ratio_slab:.5f}, formula {ratio_slab_formula:.5f}")
print(f"nonparabolicity: {nonparabolicity_per_eV:.1f} eV^-1")
print(f"carrier-term factor from nonparabolicity: {band_factor:.4f} (no unit)")
print(f"density / effective band density: {density/band_density:.4f} (no unit)")
print(f"thermo-optic coefficient: {thermo_optic:.1e} K^-1")
print(f"heating that cancels phase-index fall: {fall/thermo_optic:.2f} K")
print("no test failed")
```

It prints:

```
wavelength: 1550 nm; temperature: 300 K
electron density: 1.0e+18 cm^-3; path: 1.0 mm
longitudinal, transverse mass: 0.92, 0.19 m_e
conductivity mass: 0.2583 m_e
static permittivity: 11.7; resonance: 4.0 eV
angular frequency w: 1.2153e+15 rad/s
plasma frequency wp (no background screening): 1.1100e+14 rad/s
carrier term wp^2/w^2: 8.34216e-03 (no unit)
background index n0: 3.485070 (no unit)
phase index with carriers: 3.483873 (no unit)
group index with carriers, flat background: 3.486268 (no unit)
phase-index change: -1.19705e-03 (no unit)
first-order phase-index change: -1.19684e-03 (no unit)
slope term w dn/dw: 2.39451e-03 (no unit)
group-index change: 1.19746e-03 (no unit)
rise/fall, flat background: 1.000344 (no unit)
crest advance: 3.9929 fs
pulse rms duration (intensity): 0.5 ps
envelope delay from pulse sum: 3.9943 fs
loop resonance spacing without carriers: 86.0219 GHz
change of resonance spacing: -29.538 MHz
field amplitude for energy check: 0.010 MV/cm
magnetic energy lost: 1.84658e-02 J/m^3
electron kinetic energy: 1.84658e-02 J/m^3
energy speed / c: 0.286840; without carriers: 0.286938
N=1e+18 cm^-3: dn=-0.00120, dn_g=0.00120, rise/fall=1.00034
N=1e+19 cm^-3: dn=-0.01199, dn_g=0.01203, rise/fall=1.00345
N=1e+20 cm^-3: dn=-0.12181, dn_g=0.12623, rise/fall=1.03622
N=1e+21 cm^-3: dn=-1.53480, dn_g=2.74264, rise/fall=1.78697
silicon background group index: 3.61829 (no unit)
rise/fall, dispersive background: 1.03858 (no unit)
weak carriers, w*tau=0.5: group change/phase fall=-0.60000
weak carriers, w*tau=1.0: group change/phase fall=-0.00000
weak carriers, w*tau=3.0: group change/phase fall=0.80000
mobility: 250 cm^2/Vs; collision time: 36.72 fs
w*tau in example: 44.62 (no unit)
rise/fall with collisions: 0.99934; fivefold rate: 0.97553
Drude absorption: 2.174 cm^-1
power loss over path: 0.944 dB
slab thickness: 220 nm; oxide index: 1.444
slab effective index: 2.85676; group index: 3.71895
slab core fraction: 0.81132; its log slope: 0.42592
slab effective-index change: -1.18473e-03 (no unit)
slab group-index change: 1.03785e-03 (no unit)
slab rise/fall, TE: modes 0.87602, formula 0.87589
nonparabolicity: 0.5 eV^-1
carrier-term factor from nonparabolicity: 0.9396 (no unit)
density / effective band density: 0.0364 (no unit)
thermo-optic coefficient: 1.8e-04 K^-1
heating that cancels phase-index fall: 6.65 K
no test failed
```
